# Miller's rule from a weakly anharmonic oscillator

## What goes wrong without the rule

Suppose the quadratic susceptibility $\chi_2$ of a crystal is known at one wavelength and wanted at another. The simplest course is to keep the same number. In a model crystal with electronic resonances at 6 and 9 eV, of equal density and with the same anharmonic length $d$ (defined below), $\chi_2$ for doubling 800 nm light is 51 % larger than its low-frequency value, so the kept number would be badly wrong. In this model the linear susceptibility $\chi_1$, known from the refractive index, contains most of the missing information. If one carries over the ratio of $\chi_2$ to a product of three $\chi_1$ instead of $\chi_2$ itself, the drift in the same model is 3.9 %. This is a favourable case: if only the 9 eV spring is lopsided, the drift is about 17 %, and it can be larger still if the two springs are lopsided in opposite directions, because their contributions to $\chi_2$ can then nearly cancel. An oscillator with a slightly lopsided spring shows why.

## Simplest case: a static field

An electron of charge $-e$ and mass $m$ is bound in the potential

$$V(x)=m\left(\tfrac12\omega_0^2x^2+\tfrac13ax^3\right).$$

The restoring force is $-V'(x)=-m(\omega_0^2x+ax^2)$. The coefficient $a$ makes the spring softer on one side than on the other. If the site had inversion symmetry, $V(-x)=V(x)$ would force $a=0$.

In a static field $E$ the electric force $-eE$ balances the spring:

$$\omega_0^2x+ax^2=-\frac{eE}{m}.$$

For a weak field the term $ax^2$ is small. Dropping it gives $x\approx-eE/(m\omega_0^2)$. Putting this value into the small term gives the next approximation:

$$x=-\frac{eE}{m\omega_0^2}-\frac{a}{\omega_0^2}\left(\frac{eE}{m\omega_0^2}\right)^2
=-\frac{eE}{m\omega_0^2}-\frac{ae^2E^2}{m^2\omega_0^6}.$$

With $N$ independent electrons per volume the polarization is $P=-Nex$. Comparing it with $P=\varepsilon_0(\chi_1E+\chi_2E^2)$ gives

$$\chi_1=\frac{Ne^2}{\varepsilon_0m\omega_0^2},\qquad
\chi_2=\frac{Nae^3}{\varepsilon_0m^2\omega_0^6}.$$

The second expression contains $1/\omega_0^2$ three times, and the first says $1/\omega_0^2=\varepsilon_0m\chi_1/(Ne^2)$. Therefore

$$\chi_2=\frac{Nae^3}{\varepsilon_0m^2}\left(\frac{\varepsilon_0m\chi_1}{Ne^2}\right)^3=\delta\,\chi_1^3,\qquad
\delta=\frac{ma\varepsilon_0^2}{N^2e^3}.$$

This is Miller's rule at zero frequency. Reversing the $x$ axis changes the sign of $a$ and of $\chi_2$ together, so the sign of $\delta$ depends on the chosen axis.

**Limit: strong field.** Solving the quadratic equation gives

$$x=\frac{-\omega_0^2+\sqrt{\omega_0^4-4aeE/m}}{2a}.$$

For $a>0$ the root is real only up to $E=m\omega_0^4/(4ae)$. Beyond that field the well has toppled and no equilibrium exists. The expansion is meant for fields far below this value.

## One oscillating field

Now let the field oscillate and let the motion be damped:

$$\ddot x+\gamma\dot x+\omega_0^2x+ax^2=-\frac{e}{m}E(t),\qquad E(t)=E\,e^{-i\omega t}+\text{c.c.}$$

To sort the response by powers of the field, replace $E(t)$ by $\lambda E(t)$ and write $x=\lambda x_1+\lambda^2x_2+\dots$. Since $x^2=\lambda^2x_1^2+2\lambda^3x_1x_2+\dots$, the coefficients of $\lambda$ and $\lambda^2$ give

$$\ddot x_1+\gamma\dot x_1+\omega_0^2x_1=-\frac emE(t),$$

$$\ddot x_2+\gamma\dot x_2+\omega_0^2x_2=-a\,x_1^2.$$

Both equations are linear with the same left side. The square of the first-order motion drives the second-order motion. With $\gamma>0$ the free oscillations die out, and only the driven part is kept.

For a motion $Xe^{-i\omega t}$ each time derivative becomes a factor $-i\omega$, so the left side becomes $D(\omega)Xe^{-i\omega t}$ with

$$D(\omega)=\omega_0^2-\omega^2-i\gamma\omega.$$

The first-order amplitude is $X_1=-eE/[mD(\omega)]$, and $P=-Nex$ gives

$$\chi_1(\omega)=\frac{Ne^2}{\varepsilon_0mD(\omega)}.$$

Squaring the first-order motion gives

$$x_1^2=X_1^2e^{-2i\omega t}+X_1^{*2}e^{2i\omega t}+2|X_1|^2.$$

The first two terms drive the second harmonic and the last drives a constant displacement. At $2\omega$,

$$X_2(2\omega)=-\frac{aX_1^2}{D(2\omega)}=-\frac{ae^2E^2}{m^2D(2\omega)D(\omega)^2}.$$

**Limit: slow field.** When $\omega\to0$ every $D$ becomes $\omega_0^2$. The three parts of $x_1^2$ then add to $(X_1+X_1^*)^2$, the square of the total displacement, and the static result returns.

## Two fields, any pair of frequencies

Let the field contain several tones, $E(t)=\sum_nE(\omega_n)e^{-i\omega_nt}$. The sum runs over positive and negative frequencies, and $E(-\omega)=E(\omega)^*$ keeps the field real. Then

$$x_1^2=\sum_{n,k}X_1(\omega_n)X_1(\omega_k)e^{-i(\omega_n+\omega_k)t}.$$

For two different inputs $\omega_1$ and $\omega_2$ the product at $\omega_3=\omega_1+\omega_2$ appears twice, once in each order. For equal inputs it appears once. Call this number $g$, so $g=2$ or $g=1$. Assuming that no other pair of tones has the same sum,

$$X_2(\omega_3)=-\frac{g\,a\,e^2E(\omega_1)E(\omega_2)}{m^2D(\omega_3)D(\omega_1)D(\omega_2)}.$$

The susceptibility is defined with the counting factor taken out:

$$P^{(2)}(\omega_3)=\varepsilon_0\,g\,\chi_2(\omega_3;\omega_1,\omega_2)\,E(\omega_1)E(\omega_2).$$

Multiplying $X_2$ by $-Ne$ turns its minus sign into a plus, and $g$ cancels:

$$\chi_2(\omega_3;\omega_1,\omega_2)=\frac{Nae^3}{\varepsilon_0m^2\,D(\omega_3)D(\omega_1)D(\omega_2)}.$$

Each denominator is now replaced through $1/D=\varepsilon_0m\chi_1/(Ne^2)$. The constants combine as in the static case:

$$\boxed{\chi_2(\omega_3;\omega_1,\omega_2)=\delta\,\chi_1(\omega_3)\,\chi_1(\omega_1)\,\chi_1(\omega_2),\qquad \delta=\frac{ma\varepsilon_0^2}{N^2e^3}}$$

Each factor has a meaning. The two input fields displace the electron, which gives $\chi_1(\omega_1)\chi_1(\omega_2)$. The lopsided spring mixes the two motions, and the electron responds to that force as it would to any force at $\omega_3$, which gives $\chi_1(\omega_3)$. Damping sits inside the complex $\chi_1$ and does not enter $\delta$.

A negative $\omega_2$ gives the difference frequency, and $\omega_2=-\omega_1$ gives the constant polarization.

**Limit: merging tones.** The jump of $g$ from 2 to 1 is not a physical jump. When two tones merge, their amplitudes add to $E_1+E_2$, and $(E_1+E_2)^2=E_1^2+E_2^2+2E_1E_2$. The factor 2 is the cross term.

**Numerical test.** The full nonlinear equation was integrated in time with $\omega_0=a=1$, $\gamma=0.2$ and tones at 0.3 and 0.5. The complex amplitude of each tone's force per mass was 0.004, then 0.002. In these units the second-order amplitude at 0.8, divided by $g$, the two drive amplitudes and the three linear responses, should equal $-a=-1$. With the linear responses taken from simulation too, the ratio extrapolated to zero drive was $-1.000000$. The formula for $X_2$ was also compared at the five frequencies 0.8, 0.6, 1.0, 0.2 and 0 (where the contributions of the two tones add), with a largest relative error of $1.5\times10^{-6}$.

Before extrapolation, the error at 0.8 fell by a factor 4.005 when the drive was halved. Reversing the drive changes the sign of $\lambda$, so the part of the response even in the drive holds $\lambda^2,\lambda^4,\dots$. Its first relative correction is of order $\lambda^2$, which gives the factor 4.

## Two additions that leave the rule standing

**A symmetric correction to the spring.** A further term $bx^3$ on the left of the equation of motion first contributes $bx_1^3$, at order $\lambda^3$. For a classical electron it therefore cannot change $\chi_2$. If $a=0$, the source of $x_2$ vanishes whatever the value of $b$.

**A local field.** In a dense medium the electron also feels its polarized neighbours. In the Lorentz approximation, which supposes suitably symmetric surroundings, the acting field is $E+P/(3\varepsilon_0)$. With $P=-Nex$ the additional term on the right of the equation of motion is

$$-\frac em\,\frac{P}{3\varepsilon_0}=+\frac{Ne^2}{3\varepsilon_0m}\,x.$$

Moved to the left, it lowers the squared frequency from the bare value $\omega_b^2$ to

$$\omega_0^2=\omega_b^2-\tfrac13\omega_p^2,\qquad \omega_p^2=\frac{Ne^2}{\varepsilon_0m}.$$

The equation keeps its form. For a given $a$, $\delta$ is unchanged, because it does not contain $\omega_0$.

## How large is the coefficient?

Define a length $d=\omega_0^2/a$, the displacement at which the two spring terms are equal in size. In a solid one expects it to be of the order of an interatomic distance. Then

$$\delta=\frac{m\omega_0^2\varepsilon_0^2}{N^2e^3d}.$$

This makes it plausible that crystals with similar $N$, $\omega_0$ and $d$ have similar $\delta$. It does not prove a universal constant: doubling $N$ at fixed $\omega_0$ and $d$ divides $\delta$ by four. That $\delta$ varies much less than $\chi_2$ from crystal to crystal is an empirical regularity. What the classical model derives is that $\delta$ does not depend on frequency when the crystal has a single electronic resonance.

## Worked example: doubling 1550 nm light

Take rough values in the regime of a lithium niobate waveguide: $\hbar\omega_0=7.0$ eV, $N=1.2\times10^{29}$ m$^{-3}$, $d=0.40$ nm. The pump carries 100 mW in an area of 1 µm². Both waves lie far below resonance, so damping is dropped.

The photon energies are 0.800 eV for the pump and 1.600 eV for the harmonic, and $\hbar\omega_p=12.86$ eV. Since $\chi_1=\omega_p^2/(\omega_0^2-\omega^2)$,

$$\chi_1(\omega)=\frac{12.86^2}{7.0^2-0.800^2}=3.42,\qquad
\chi_1(2\omega)=\frac{12.86^2}{7.0^2-1.600^2}=3.56.$$

The indices $\sqrt{1+\chi_1}$ are 2.10 and 2.14. With $\omega_0=1.0635\times10^{16}$ rad/s,

$$a=\frac{\omega_0^2}{d}=2.83\times10^{41}\ \text{m}^{-1}\text{s}^{-2},\qquad
\delta=\frac{ma\varepsilon_0^2}{N^2e^3}=0.341\ \text{pm/V}.$$

The product of the three linear susceptibilities is $3.42^2\times3.56\approx41.7$, so

$$\chi_2=0.341\ \text{pm/V}\times41.7\approx14\ \text{pm/V}.$$

In the static limit the same oscillator gives 13.1 pm/V. A separate calculation, by finite differences of the static polarization found from the square-root solution above, gives the same 13.1 pm/V.

For a uniform wave of intensity $I$ the peak field is $E_p=\sqrt{2I/(n\varepsilon_0c)}$, here 0.060 MV/cm. The complex amplitude is $E_p/2$, and a real oscillation has twice the size of its complex amplitude. The peak polarization at $2\omega$ is therefore

$$2\varepsilon_0\chi_2\left(\frac{E_p}{2}\right)^2=\tfrac12\varepsilon_0\chi_2E_p^2=2.3\times10^{-7}\ \mu\text{C/cm}^2.$$

## What the example leaves out

**Field strength and damping.** The well topples at 643 MV/cm, about ten thousand times the pump field. This is the end of the model's well, not a breakdown field of a crystal. A periodic solution that retains the higher orders, with $b=\omega_0^2/d^2$ included, changes $\chi_2$ by a relative $10^{-10}$ at the pump field and $3\times10^{-6}$ at 10 MV/cm. These values are so small partly because of the chosen $b$. For a slow field, with $y=x/d$ and $\varphi=-eE/(m\omega_0^2d)$, the balance $y+y^2+y^3=\varphi$ gives $y=\varphi-\varphi^2+\varphi^3+0\cdot\varphi^4+\dots$, while without the cubic force $y=\varphi-\varphi^2+2\varphi^3-5\varphi^4+\dots$. Since $\cos^2\omega t$ and $\cos^4\omega t$ contain the same amount of $\cos2\omega t$, the relative change without $b$ is about $5\varphi^2$ at the peak field, or $3\times10^{-9}$ and $8\times10^{-5}$. It is still negligible. Damping of $\hbar\gamma=0.5$ eV changes $|\chi_2|$ by a relative $-2\times10^{-4}$.

**Several resonances.** With independent resonances labelled $j$, $\chi_1$ is a sum over $j$, and $\chi_2$ is a sum of products. A sum of products is in general not the product of sums, so $\delta$ drifts. For equal densities at 6 and 9 eV with the same $d$, doubling 1550 nm light raises $\chi_2$ by 10 % above its static value, while $\delta$ moves by 0.9 %. For 800 nm the figures are 51 % and 3.9 %. The size of the drift depends on the lengths $d$ at the two resonances. If they are equal in size but opposite in sign, $\delta$ moves by 14 % at 800 nm. If only the 9 eV spring is lopsided, $\chi_2$ rises by about 20 % while $\delta$ falls by 17 %, and carrying $\delta$ over is then no better than keeping $\chi_2$.

**The lattice.** The ions respond too. A rough lattice mode at 0.03 eV with static strength 20 adds

$$\frac{20\times0.03^2}{0.03^2-0.800^2}=-0.028$$

to $\chi_1$ at 1550 nm, or $-0.8$ %. At zero frequency it adds 20, far more than the electronic part. An electro-optic effect involves a static or slow field, so the lattice takes part with its own anharmonicity, which this model does not contain. Nothing derived here guarantees that the electronic $\delta$ combined with the full static $\chi_1$ predicts the effect. With literature values the combination lands near the largest electro-optic coefficient of lithium niobate but overestimates that of GaAs about twofold.

**The choice of frequency in $a$.** With the local field included, the bare resonance lies at 10.2 eV. Estimating $a$ as $\omega_b^2/d$ instead of $\omega_0^2/d$ would raise it, and $\chi_2$, by a factor 2.1. The estimate of $\delta$ from a length is thus good to a factor of a few at best.

**Zero-point motion.** A quantum electron spreads over a region where the spring constant varies. Measure length in units of $d$ and energy in units of $m\omega_0^2d^2$, with $y=x/d$ and $\varphi=-eE/(m\omega_0^2d)$. The static minimum obeys $y_c+y_c^2=\varphi$, so $1+2y_c=\sqrt{1+4\varphi}$. The local squared frequency is $V''/m=\omega_0^2(1+2y_c)$, and the local frequency is $\omega_0(1+4\varphi)^{1/4}$. Half a quantum at this frequency adds to the energy

$$\tfrac12s^2(1+4\varphi)^{1/4},\qquad s^2=\frac{\hbar}{m\omega_0d^2}.$$

The cubic term left over about the minimum averages to zero in first order and changes the energy only at order $s^4$. Since $\varphi$ enters the energy as $-\varphi y$, the mean displacement is minus the derivative, with respect to $\varphi$, of the energy of the lowest state held in the well (tunnelling out of the cubic well is neglected):

$$\langle y\rangle=y_c-\tfrac12s^2(1+4\varphi)^{-3/4}.$$

With $y_c=\varphi-\varphi^2+\dots$ and $(1+4\varphi)^{-3/4}=1-3\varphi+\tfrac{21}{2}\varphi^2+\dots$,

$$\langle y\rangle=-\tfrac12s^2+\varphi\left(1+\tfrac32s^2\right)-\varphi^2\left(1+\tfrac{21}{4}s^2\right)+\dots$$

The static $\chi_1$ and $\chi_2$ gain the two brackets. Their ratio $\chi_2/\chi_1^3$ gains $1+(\tfrac{21}{4}-\tfrac92)s^2=1+\tfrac34s^2$. Diagonalizing the quantum oscillator at $s=0.02$ gave coefficients 1.507, 5.274 and 0.749, against 1.5, 5.25 and 0.75.

In the example $s^2=0.068$. To this leading order, and without a $bx^3$ term, zero-point motion raises the static electronic $\chi_1$ by 10 % and $\chi_2$ by 36 %, but $\delta$ by 5 %. The higher orders are not small at this $s^2$: without the expansion in $s^2$, the state held in the well gives increases of about 14 %, 60 % and 10 %.

That $\delta$ changes much less than $\chi_2$ does not hold for every spring. With $b=\omega_0^2/d^2$ the minimum obeys $y_c+y_c^2+y_c^3=\varphi$, so $y_c=\varphi-\varphi^2+\varphi^3+\dots$. The local squared frequency is $\omega_0^2$ times $1+2y_c+3y_c^2=1+2\varphi+\varphi^2-4\varphi^3+\dots$, whose square root is $1+\varphi-2\varphi^3+\dots$. Half a quantum at this frequency then gives

$$\langle y\rangle=y_c-\tfrac12s^2(1-6\varphi^2+\dots)=-\tfrac12s^2+\varphi-\varphi^2(1-3s^2)+\dots$$

To leading order $\chi_1$ is now unchanged, while $\chi_2$ and $\delta$ both fall by a relative $3s^2$, or about 20 %. A measured index therefore does not in general absorb the zero-point effect. Temperature matters little for this electronic motion: at 300 K the thermal energy is 0.4 % of the resonance energy.

**The real crystal.** Lithium niobate has near-infrared indices of roughly 2.1 to 2.2, which the inputs were chosen to resemble. Its $\chi_2$ is a tensor, with a largest element of roughly 50 pm/V for doubling 1064 nm light (nearer 40 pm/V for pumps at 1.3 to 1.55 µm) and others several times smaller. The single-axis model gives one number, 14 pm/V, within that range. The single axis is a serious limitation, since the choice of direction moves the answer several-fold. For one tensor element, well below the electronic resonances and far above the lattice ones, the rule is best used to carry a measured $\chi_2$ to a new wavelength with measured indices. The result is an estimate, because $\delta$ drifts when several resonances contribute, and this model does not fix the size of the drift in a real crystal. Published values for the largest element of lithium niobate imply a $\delta$ that varies by roughly 20 % for pumps between 0.85 and 1.3 µm, comparable with the change of $\chi_2$ itself, so the scaling does not always improve on keeping the measured number. The conversion efficiency of a waveguide also depends on phase matching, which a local susceptibility does not describe.

The main values are in the numerical output below.

## Numbers as computed

```
SIMULATION (w0=1, d=1, damping 0.2, tones 0.3 and 0.5)
drive amplitude per tone: 0.004 and 0.002
Miller ratio from simulation (theory -1): -1.000000
worst relative error, five mixing products: 1.5e-06
error ratio on halving the drive (theory 4): 4.005
EXAMPLE INPUTS (rough)
resonance energy: 7.0 eV
electron density N: 1.20e+29 m^-3
anharmonic length d: 0.40 nm
pump wavelength: 1550 nm
pump power: 100 mW; mode area: 1.0 um^2
EXAMPLE RESULTS
pump photon energy: 0.7999 eV
second-harmonic photon energy: 1.5998 eV
resonance angular frequency w0: 1.0635e+16 rad/s
plasma energy: 12.863 eV
anharmonic coefficient a: 2.8275e+41 m^-1 s^-2
chi1 at 1550 nm: 3.4214; index: 2.1027
chi1 at 775 nm: 3.5628; index: 2.1361
product of three chi1: 41.707
Miller coefficient delta: 0.3410 pm/V
chi2 for doubling 1550 nm: 14.220 pm/V
chi2 static limit: 13.128 pm/V
chi2 static, finite differences: 13.128 pm/V
peak pump field: 0.0599 MV/cm
peak second-harmonic polarization: 2.256e-07 uC/cm^2
NEGLECTED EFFECTS
static field that topples the well: 643 MV/cm
higher orders, change of chi2 at pump field: 1e-10
higher orders, change of chi2 at 10 MV/cm: 2.7e-06
damping 0.5 eV, change of |chi2|: -2.2e-04
6+9 eV resonances, 1550 nm: chi2 rise 10.48 %
6+9 eV resonances, 1550 nm: delta drift 0.89 %
6+9 eV resonances, 800 nm: chi2 rise 50.6 %
6+9 eV resonances, 800 nm: delta drift 3.88 %
lattice input (rough): strength 20, 0.03 eV
lattice part of chi1 at 1550 nm: -0.0282
lattice part relative to chi1: -0.82 %
bare resonance with local field: 10.21 eV
factor in a if bare resonance is used: 2.13
zero-point coefficients, diagonalization: chi1 1.507
  chi2 5.274; delta 0.749
zero-point parameter s^2: 0.0680
zero-point change, static chi1: 10.2 %
zero-point change, static chi2: 35.7 %
zero-point change, delta: 5.1 %
thermal energy at 300 K / resonance: 0.0037
```
